\section*{What moves the 2D band of graphene, and what broadens it?}

\subsection*{Question}

I am modelling the 2D Raman band of undoped monolayer graphene, excited at 2.41 eV. In my model the band moves up by 100 cm$^{-1}$ for each eV of photon energy. I assume a band centre of 2700 cm$^{-1}$ at this excitation and an assumed carrier broadening $\hbar\gamma=$ 30 meV, where $2\gamma$ is the scattering rate of one carrier.

I would like to predict what happens when one thing is changed and the rest is kept:
\begin{enumerate}
\item the photon energy is lowered to 1.96 eV;
\item the carrier scattering rate rises by 50\%;
\item the Fermi velocity rises by 10\%;
\item the slope of the phonon branch rises by 20\%, with the phonon frequency at the present resonance held fixed;
\item I look at the anti-Stokes band instead of the Stokes band.
\end{enumerate}
In each case, does the band move, does it change its width, and by how much? Can I tell the sign before I calculate?

\subsection*{Answer}

Yes. The signs follow from two questions. Does the change make the resonant phonon wavevector longer or shorter? Does it make the range of wavevectors near resonance wider or narrower? The phonon slope turns both answers into frequencies.

\subsubsection*{The result to be used}

\textbf{Conventions.} Let $E_L$ be the photon energy, $v_F$ the Fermi velocity and $q$ the length of the phonon wavevector measured from the zone corner $K$. The phonon frequency is $\omega_{ph}(q)$, with slope $v_{ph}=d\omega_{ph}/dq>0$. The Raman shift is $\omega$, an angular frequency. Values in cm$^{-1}$ are $\omega/(2\pi c)$.

\textbf{Premises.} The bands are linear, isotropic and symmetric between electrons and holes. The phonon branch is isotropic and straight over the range used. Photon momentum is set to zero, so the two phonons have opposite wavevectors and equal frequencies. The phonons are sharp, and the spectrometer adds no width. Both $\hbar\gamma$ and the detuning are small compared with the carrier energies.

\textbf{Position.} The photon creates an electron and a hole, each with energy $E_L/2$, at distance $k$ from a Dirac point. Each then emits one phonon and arrives at distance $k'$ from the Dirac point of the other valley. Energy conservation at every step requires
\begin{equation}
k=\frac{E_L}{2\hbar v_F},\qquad
k'=\frac{E_L-2\hbar\omega_{ph}}{2\hbar v_F}.
\end{equation}
For backscattering the two distances add, which gives
\begin{equation}
q_*=k+k'=\frac{E_L-\hbar\omega_{ph}(q_*)}{\hbar v_F},
\qquad \omega_{2D}=2\omega_{ph}(q_*).
\end{equation}
The phonon frequency on the right also depends on $q_*$. Differentiating with this included gives $dq_*/dE_L=1/[\hbar(v_F+v_{ph})]$, and hence
\begin{equation}
S\equiv\frac{d(\hbar\omega_{2D})}{dE_L}
=\frac{2v_{ph}}{v_F+v_{ph}}
\simeq\frac{2v_{ph}}{v_F}.
\end{equation}
The last form drops $v_{ph}$ beside $v_F$.

\textbf{Lineshape.} Each carrier's probability decays at the rate $2\gamma$, so its amplitude decays at $\gamma$ and the amplitude of the pair at $2\gamma$. The three energy denominators of the process are therefore
\begin{align}
D_1&=E_L-2\hbar v_Fk+2i\hbar\gamma,\\
D_2&=E_L-\hbar\omega_{ph}-\hbar v_F(k+k')+2i\hbar\gamma,\\
D_3&=E_L-2\hbar\omega_{ph}-2\hbar v_Fk'+2i\hbar\gamma.
\end{align}
Since $D_1+D_3=2D_2$, we can write $D_1=D_2+s$ and $D_3=D_2-s$ with real $s$. For a given $q$, the amplitude is a sum over electron wavevectors. Moving the electron wavevector along $\mathbf q$ changes $s$, and
\begin{equation}
\int_{-\infty}^{\infty}\frac{ds}{(D_2+s)(D_2-s)}=-\frac{i\pi}{D_2}.
\end{equation}
One more factor $1/D_2$ is already present, so $1/D_2^2$ remains. A small component $y$ across $\mathbf q$ lengthens the path: $k+k'\simeq q+\tfrac12y^2(1/k+1/k')$. With
\begin{equation}
A=E_L-\hbar\omega_{ph}(q)-\hbar v_Fq+2i\hbar\gamma,\qquad
b=\frac{\hbar v_F}{2}\left(\frac1k+\frac1{k'}\right),
\end{equation}
the remaining integral has the modulus
\begin{equation}
\left|\int_{-\infty}^{\infty}\frac{dy}{(A-by^2)^2}\right|
=\frac{\pi}{2\sqrt b}\,|A|^{-3/2}.
\end{equation}
The coupling factors are taken as smooth and nonzero at the resonance and are evaluated there. The probability of emitting a phonon pair with wavevector $q$ is then proportional to $|A|^{-3}$.

Near resonance the real part of $A$ is $-\hbar(v_F+v_{ph})(q-q_*)$. The spectrometer records $\omega=2\omega_{ph}(q)$, so $q-q_*=(\omega-\omega_{2D})/(2v_{ph})$ and $dq=d\omega/(2v_{ph})$. Hence
\begin{equation}
I(\omega)\propto\frac{1}{2v_{ph}}
\left[\left(\frac{\omega-\omega_{2D}}{S}\right)^2+(2\gamma)^2\right]^{-3/2}
\propto\left[(\omega-\omega_{2D})^2+(2\gamma S)^2\right]^{-3/2}.
\end{equation}
For $v_{ph}\ll v_F$ the constant in the last bracket is $(4\gamma v_{ph}/v_F)^2$. The intensity is halved when the bracket has grown by the factor $2^{2/3}$, so the full width at half maximum is
\begin{equation}
\Gamma=4\sqrt{2^{2/3}-1}\;\gamma S
\simeq8\sqrt{2^{2/3}-1}\;\frac{\gamma v_{ph}}{v_F}.
\end{equation}

The first form of $I(\omega)$ keeps the factor $1/(2v_{ph})$, which is needed to compare intensities. With the couplings and $v_F$ held fixed, the peak height and the area vary as
\begin{equation}
I_{max}\propto\frac{1}{v_{ph}\gamma^3},\qquad
\int I\,d\omega\propto\frac{1}{\gamma^2(v_F+v_{ph})}.
\end{equation}

\textbf{Starting values.} Your dispersion of 100 cm$^{-1}$ per eV equals 12.4 meV per eV. This makes $v_{ph}$ equal to 0.624\% of $v_F$. I keep the sum $v_F+v_{ph}$ in all numbers below. With your assumed $\hbar\gamma$, the model has a width of 9.20 cm$^{-1}$. Your assumed band centre corresponds to a phonon energy of 167 meV.

\subsubsection*{1. Lower photon energy}

\textbf{Reasoning.} A less energetic photon creates carriers closer to the Dirac points. Both $k$ and $k'$ shrink, so the resonant phonon has a shorter wavevector. Because the branch rises with $q$, its frequency is lower and the band moves down. The width is set by $\gamma$ and by the two velocities. All three are held fixed, so the width stays the same.

\textbf{Calculation.} On a straight phonon branch the shift is $S$ times the change in photon energy:
\begin{equation}
\Delta(\hbar\omega_{2D})=S\,\Delta E_L .
\end{equation}
Going from 2.41 to 1.96 eV lowers the band by 45.0 cm$^{-1}$. The width remains 9.20 cm$^{-1}$.

The second statement depends on what ``the rest is kept'' means. Suppose instead that $\gamma$ is assumed to be proportional to the carrier energy $E_L/2$. The new photon energy then brings a smaller $\gamma$ with it. The band moves by the same amount, but its width falls to 7.48 cm$^{-1}$. In this model a width that follows the photon energy is a sign of an energy-dependent scattering rate.

\subsubsection*{2. Faster carrier scattering}

\textbf{Reasoning.} The resonance condition for $q_*$ contains no $\gamma$, so the centre stays where it is. Shorter-lived carriers tolerate a larger energy mismatch. A wider range of $q$ takes part, and the band broadens. The intensity falls, because each of the three denominators is limited by $\gamma$ at resonance.

\textbf{Calculation.} The width is proportional to $\gamma$. An increase of 50\% takes it from 9.20 to 13.8 cm$^{-1}$. The peak height varies as $\gamma^{-3}$ and drops to 29.6\% of its old value. The area varies as $\gamma^{-2}$ and drops to 44.4\%. The area falls less than the height because the broader line recovers one power of $\gamma$.

\subsubsection*{3. Higher Fermi velocity}

\textbf{Reasoning.} With steeper bands, the same carrier energy is reached at a smaller distance from the Dirac point. The resonant wavevector becomes shorter and the band moves down, although the laser has not been touched. The energy tolerance set by $\gamma$ now covers a smaller range of wavevectors, so the band also becomes narrower. A step in photon energy changes $q_*$ by less, so the dispersion becomes weaker too.

\textbf{Calculation.} Let the new velocity be $(1+f)v_F$ and let $\rho=v_{ph}/v_F$ be the old velocity ratio. On the straight branch, $\omega_{ph}(q)=\omega_{ph}(q_*)+v_{ph}(q-q_*)$. Inserting this into the resonance condition gives the change in wavevector
\begin{equation}
\Delta q=-\frac{f\,q_*}{1+f+\rho},
\end{equation}
and therefore
\begin{equation}
\Delta(\hbar\omega_{2D})=2\hbar v_{ph}\Delta q
=-\frac{2\rho f}{1+f+\rho}\,(E_L-\hbar\omega_{ph}).
\end{equation}
Here $\omega_{ph}$ is the phonon frequency before the change. For an increase of 10\% the band moves down by 20.4 cm$^{-1}$. Both $S$ and $\Gamma$ are multiplied by $(1+\rho)/(1+f+\rho)$. The dispersion becomes 91.0 cm$^{-1}$ per eV and the width 8.37 cm$^{-1}$.

This shift is larger than the entire width of the model band, whereas the width itself changes by less than a tenth. The position is the more sensitive indicator here because $f$ acts on the whole resonant wavevector, and the whole wavevector corresponds to the energy $E_L-\hbar\omega_{ph}$. The width corresponds to the much smaller energy $\hbar\gamma$.

\subsubsection*{4. Steeper phonon branch}

\textbf{Reasoning.} You hold the phonon frequency at $q_*$ fixed, so the branch pivots about the point that the laser selects. The resonance condition is still met at the same $q_*$, and the centre does not move. The range of wavevectors near resonance is now spread over a larger range of frequencies, so the band broadens. The same spreading makes the dispersion with photon energy stronger.

\textbf{Calculation.} Let $v_{ph}$ grow by the factor $g$. Then $S$ and $\Gamma$ both grow by
\begin{equation}
\frac{g(1+\rho)}{1+g\rho}.
\end{equation}
For an increase of 20\% the dispersion becomes 120 cm$^{-1}$ per eV and the width 11.0 cm$^{-1}$. The distance between the bands excited at 2.41 and 1.96 eV grows from 45.0 to 53.9 cm$^{-1}$.

The intensity needs care. The short form $[(\omega-\omega_{2D})^2+(2\gamma S)^2]^{-3/2}$ seems to say that the peak height falls nearly as $g^{-3}$. The omitted prefactor, however, contains $S^3/v_{ph}$. With it restored, the height varies as $1/g$ and falls to 83.3\% of its old value. The area changes by less than one percent. Carrier scattering removes intensity from the band, while the phonon slope mainly redistributes it over frequency.

\subsubsection*{5. Anti-Stokes instead of Stokes}

\textbf{Reasoning.} The carriers now absorb phonons that are thermally present. They gain energy and end farther from the Dirac point than they began. The resonant wavevector is longer than in the Stokes process, so the selected phonons have a higher frequency. The anti-Stokes band lies farther from the laser line than the Stokes band does.

\textbf{Calculation.} Changing the sign of $\hbar\omega_{ph}$ in the denominators gives
\begin{equation}
\hbar v_Fq_{aS}=E_L+\hbar\omega_{ph}(q_{aS}).
\end{equation}
Subtracting the Stokes condition, with the same straight branch, gives
\begin{equation}
q_{aS}-q_*=\frac{2\omega_{ph}(q_*)}{v_F-v_{ph}},\qquad
\Delta|\hbar\omega_{2D}|=\frac{4\rho}{1-\rho}\,\hbar\omega_{ph}(q_*).
\end{equation}
The magnitude of the Raman shift is larger by 33.9 cm$^{-1}$. The sum $v_F+v_{ph}$ is replaced by the difference $v_F-v_{ph}$ in $S$ and $\Gamma$. The width is then 9.31 cm$^{-1}$, an increase of less than two percent.

\subsubsection*{The five answers together}

The shifts refer to the magnitude of the Raman shift. All values are those of the model with your assumed centre and broadening, and row 1 keeps $\gamma$ fixed.

\begin{center}
\begin{tabular}{lrrr}
\hline
Change & Shift & Width & Dispersion\\
 & (cm$^{-1}$) & (cm$^{-1}$) & (cm$^{-1}$/eV)\\
\hline
None & 0 & 9.20 & 100\\
1. Lower photon energy & $-$45.0 & 9.20 & 100\\
2. Faster scattering & 0 & 13.8 & 100\\
3. Higher Fermi velocity & $-$20.4 & 8.37 & 91.0\\
4. Steeper phonon branch & 0 & 11.0 & 120\\
5. Anti-Stokes & $+$33.9 & 9.31 & 101\\
\hline
\end{tabular}
\end{center}

Changes 2 and 4 both broaden the band without moving it, so one spectrum's centre and width cannot separate them. A second photon energy can. Dividing the width by the dispersion removes both velocities:
\begin{equation}
\frac{\hbar\Gamma}{S}=4\sqrt{2^{2/3}-1}\;\hbar\gamma .
\end{equation}
This ratio is 92.0 meV at the start and in rows 1, 3, 4 and 5. In row 2 it rises to 138 meV. Within the Stokes band, if width and dispersion grow by the same factor, $v_{ph}/v_F$ has risen and $\gamma$ is unchanged; if the width grows and the dispersion stays the same, the carriers scatter faster.